**Radio-frequency size effect in a metal plate (Gantmakher effect)**

**Result**

A metal plate fills 0 < x < d. A static field B lies in the plate along z, and the radio-frequency electric field E lies along y. Let Δk be the extremal width along k_y of the Fermi-surface sections perpendicular to B. The corresponding closed orbits have the diameter

D = ħΔk/(eB)

along x. If δ ≪ d ≪ l, with skin depth δ and mean free path l, these orbits carry the signal from the skin layer to depth D, where it forms a current sheet. Chains of n orbits carry it to fronts at depths nD. The transfer impedance of the plate is singular where a front meets the far face:

B_n = nħΔk/(ed), n = 1, 2, 3, …

These fields do not contain the frequency. For orbits of equal diameter the structure at B_n has a relative width of order δ/d.

**Premises and conventions**

1. Time dependence is e^(−iωt), the carriers are electrons of charge −e, and e > 0. Fields depend on x alone. The displacement current is omitted.

2. A background of carriers with short paths obeys Ohm's law with conductivity σ_b. It sets the skin depth δ = √(2/(ωμ₀σ_b)) and κ = (1 − i)/δ, so κ² = −iωμ₀σ_b.

3. A belt of the Fermi surface holds carriers with long paths. They are degenerate, move semiclassically and relax at the rate 1/τ. The surface is one of revolution about B. At first the belt is a cylinder of diameter Δk and length K along k_z; curvature is added in step 6. Put ν = 1/τ − iω, ω_c = eB/m_c with cyclotron mass m_c, v = ħΔk/(2m_c) and l = vτ.

4. The limits are |ν| ≪ ω_c and δ ≪ D, and leading order is kept in both. Carriers that strike a face are scattered diffusely.

5. The belt current is a perturbation, ordered by the parameter γ of step 3.

6. A magnetic field H₀ along z drives the face x = 0, and the radio-frequency magnetic field vanishes at x = d. The transfer impedance is Z_T = E(d)/H₀. It is the off-diagonal element of the surface-impedance matrix and enters the impedance when both faces are driven.

**Proof**

*Step 1. Orbit diameter and response of one orbit.*

The y component of the equation of motion is ħ dk_y/dt = eB dx/dt. Integration between the two turning points gives ħΔk = eBD, which is the stated diameter.

For a circular orbit with centre X and radius r = D/2, the same equation gives v_y = ω_c(x − X). Energy conservation then gives |v_x| = ω_c√(r² − (x − X)²).

Write the distribution as f₀ + (−∂f₀/∂ε)g. The linearised Boltzmann equation along an orbit is

dg/dt + νg = −e v_y E.

Since |ν| ≪ ω_c, g is constant along a closed orbit to leading order. Averaging over one turn removes the first term. Each x is passed twice per turn, so

g(X) = −(eω_c/(πν)) ∫ h(x − X)E(x) dx, h(u) = u/√(r² − u²).

This g is the gain of one turn divided by 2πν/ω_c. A carrier that strikes a face gathers energy for less than one turn, so its deviation is smaller by the order |ν|/ω_c and drops out. The orbits that remain are those with r < X < d − r.

*Step 2. Current of the belt.*

With spin, the density of states in k space is 2/(2π)³, and an area element of a section is (m_c/ħ²) dε dφ. At fixed x, the orbit angle φ and the centre X are related by dφ = dX/√(r² − (x − X)²), with two angles for each X. Hence

j(x) = ΛK ∫ dX h(x − X) ∫ dx′ h(x′ − X)E(x′), Λ = e²m_cω_c²/(2π⁴ħ²ν).

*Step 3. Field equation and expansion.*

Maxwell's equations give

E″ − κ²E = −iωμ₀ j, E′(0) = iωμ₀H₀, E′(d) = 0.

Without the belt, and to leading order in e^(−κd), the solution is E₀(x) = Z₀H₀e^(−κx), with

Z₀ = −iωμ₀/κ = (1 − i)/(σ_bδ).

The field of order n is produced by the belt current that the field of order n − 1 excites:

E_n(x) = iωμ₀ ∫ G(x, x′) j_n(x′) dx′.

Far from the faces G = e^(−κ|x−x′|)/(2κ). For an observer on the far face the condition E′ = 0 doubles it to G = e^(−κ(d−x′))/κ. The factor in front is iωμ₀ = −κ²/σ_b.

Two constants recur. The belt holds N = (Δk/2)²K/(4π²) carriers per volume, with conductivity σ₁ = Ne²/(m_cν) at B = 0. Define

γ = πrΛK/(2σ_bκ) = 2σ₁/(πσ_bκD).

The second form follows on inserting Λ and r = v/ω_c.

*Step 4. The first current sheet.*

Near its two edges an orbit moves almost parallel to the faces, and h is large there. At a distance y inside the near edge X − r, and inside the far edge X + r,

h ≈ −√(r/2)/√y and h ≈ +√(r/2)/√y,

with relative corrections of order y/r. An orbit whose near edge lies at depth s ≥ 0 therefore has the overlap with the skin field

A₁(s) = ∫ h E₀ dx = −E₀(0) √(πr/(2κ)) e^(−κs),

because ∫ from s to ∞ of e^(−κx)/√(x − s) dx equals √(π/κ) e^(−κs).

At depth D + ξ, with |ξ| of order δ, the current comes from the far edges of these orbits:

j₁(D + ξ) = −γσ_bE₀(0) Φ(ξ),
Φ = e^(−κξ) for ξ > 0,
Φ = e^(κ|ξ|) erfc √(κ|ξ|) for ξ < 0.

This is a current sheet at depth D with the length scale δ. The minus sign arises because v_y has opposite signs at the two edges.

*Step 5. Chains of orbits.*

The field of the sheet acts on orbits whose near edge lies close to depth D. Let u be the gap from the far edge of one orbit to the near edge of the next, negative if the orbits overlap. With a and b measured inward from these two edges, the coupling is

M(u) = −(r/2) ∫∫ da db e^(−κ|u+a+b|)/(2κ√(ab)).

For a fixed sum s = a + b, the integral of da/√(a(s − a)) from 0 to s is π. The remaining integral over s gives

M(u) = −(πr/(2κ²)) m(u),
m = ½e^(−κu) for u > 0,
m = 1 − ½e^(κu) for u < 0.

Let A_n be the overlap of an orbit with the field E_(n−1). Then

A_(n+1)(X′) = iωμ₀ΛK ∫ A_n(X) M dX = κγ ∫ A_n(X) m dX,

with u = X′ − X − D. The last orbit of a chain has its far edge at a distance s′ ≥ 0 from the far face. Its coupling to E(d) is √(πr/(2κ)) e^(−κs′)/κ. Collecting the factors gives

E_n(d) = Z₀H₀ γⁿ L_n.

Here L_n is κⁿ times the integral of e^(−κs) m(u₁) … m(u_(n−1)) e^(−κs′) over all chains that fit between the faces:

s + u₁ + … + u_(n−1) + s′ = d − nD.

For |d − nD| of order δ, a large overlap requires an equally large sum of positive distances, which costs an exponential factor. All distances are therefore of order δ, as the edge forms of h require.

Set z = κ(d − nD) and ∂ = d/dz. For n = 1 the integrand is constant, and

L₁ = z e^(−z) for D < d, L₁ = 0 for D > d.

The slope ∂L₁ jumps by 1 at D = d, that is, at B₁. For n = 2 the integration gives

L₂ = e^(−z)(z²/4 + 3z/4 + 7/8) for 2D < d,
L₂ = 1 − e^z/8 for 2D > d.

For general n, direct differentiation shows that m satisfies ∂³m − ∂m = 0 on each side of u = 0, with m and ∂m continuous and ∂²m jumping by 1. Since L_n is the convolution of L_(n−1) with m,

∂³L_n − ∂L_n = L_(n−1).

Each added orbit thus raises by three the order of the derivative that jumps. By induction the derivative of order 3n − 2 of L_n jumps by 1 at z = 0. Hence the term of order n is singular at nD = d, which is B = B_n.

For nD < d the recursion admits constants, e^z, e^(−z) and polynomial multiples of them. L_n vanishes for large d − nD because each positive distance costs an exponential. What remains is a polynomial times e^(−z). A chain of n orbits therefore carries the signal to a front at depth nD, and beyond it the signal decays over the length δ.

Lower orders m < n have d − mD ≥ D at B_n. They are smooth there and contain the small factor e^(−κ(d−mD)). Higher orders carry further factors of γ. The singularity at B_n thus first appears in order γⁿ.

The width follows from the argument of L_n:

z = κd(1 − B_n/B), |κ| = √2/δ.

A change of |z| by an amount of order one changes B/B_n by an amount of order δ/d. The frequency enters through κ, γ and Z₀, so it affects the width and the strength, while B_n stays fixed.

*Step 6. Selection of the extremal section.*

Now let the orbit diameter D(k_z) vary smoothly along the belt. Let the belt's weight fade smoothly to zero at its ends, and let k_z = 0 be its one stationary point, with D(0) = D_e. Each orbit of a chain contributes one near edge and one far edge, hence one factor r/2 of its own. The factor γⁿL_n is replaced by

∫ dk₁ … dk_n γ₁(k₁) … γ₁(k_n) L_n(κ(d − ΣD(k_i))),

where γ₁ is γ per unit length of k_z. Keep B fixed, let ∂ = (1/κ)d/dd, and apply (∂ + 1)²(∂³ − ∂)^(n−1). By the recursion and the slope jump of L₁, this operator turns L_n into a Dirac function. The result is the weighted density of chain lengths,

ρ_n(d) = (1/κ) ∫ dk₁ … dk_n γ₁(k₁) … γ₁(k_n) Dirac(d − ΣD(k_i)).

A linear differential equation with constant coefficients has a smooth solution wherever its source is smooth, and a singular one wherever its source is singular. By the implicit function theorem ρ_n is smooth unless ΣD(k_i) is stationary at the length d. That requires every k_i = 0, hence d = nD_e.

For a maximum, D = D_e − ak_z² near k_z = 0, with a > 0. To leading order the stationary point contributes

ρ_n = (γ₁(0)ⁿ/κ) (π/a)^(n/2) (nD_e − d)^(n/2−1)/Γ(n/2) for d < nD_e,

and nothing for d > nD_e. This is singular for every n. A minimum gives the mirror image. Because D is proportional to 1/B, the singular line in the plane of d and B is Bd = nħΔk/e with the extremal Δk. At fixed d it is crossed at B = B_n. ∎

**Illustration: a tin plate**

A tin plate with d = 0.4 mm is driven at 3 MHz. It is represented by a model metal with a cylindrical belt and these assumed parameters:

- extremal width Δk = 1.5 Å⁻¹
- belt length K = 0.005 Å⁻¹
- cyclotron mass 1 free-electron mass
- mean free path l = 4 mm
- background conductivity σ_b = 10⁹ S/m

The skin depth is δ = 9.19 µm, so δ/d = 0.0230, while d/l = 0.100. The first three singular fields are

B₁ = 0.0247 T, B₂ = 0.0494 T, B₃ = 0.0740 T.

At B₁ the premises are met with |ν|/ω_c = 0.0502 and |γ| = 0.0953.

For the first line |L₁| = √2 t e^(−t), with t = (d − D)/δ > 0. The maximum lies at t = 1, where the field exceeds B₁ by the fraction 0.0235. With γ held at its value at B₁, the transfer impedance there has the magnitude 0.0496 |Z₀|. The half-height points are t = 0.232 and t = 2.68, which gives the full relative width ΔB/B₁ = 0.0602, or 2.62 times δ/d.